\paragraph{What is being compared.}
Take a taper of length $L$ in which two orthonormal local modes, with real fields $e_1(z)$ and $e_2(z)$, carry power forward. Reflections, loss and all other modes are left out. Fields vary as $e^{i(\beta z-\omega t)}$. The coupling rate $\kappa>0$ and the mismatch $D=\beta_1-\beta_2>0$ are constant along $z$. The modes turn into each other at the rate $\kappa$, so that $e_1'=-\kappa e_2$ and $e_2'=\kappa e_1$. The amplitudes then obey
\begin{equation}
a_1'=i\beta_1a_1-\kappa a_2,\qquad a_2'=i\beta_2a_2+\kappa a_1 .
\end{equation}
Unit power enters in mode 1. Weak coupling means $\kappa L\ll1$, and amplitudes are kept to first order in $\kappa$.

\paragraph{What the staircase does.}
Let $L=Ns$ with integer $N\ge2$. Freeze the modes at $z=0,s,2s,\dots,Ns$ and place the $N$ steps midway between these points, at
\begin{equation}
z_j=\left(j+\tfrac12\right)s,\qquad j=0,\dots,N-1 .
\end{equation}
Sections between steps have length $s$, and the two end pieces have length $s/2$. The modes on the two sides of a step differ by a rotation through $\kappa s$. Continuity of the field therefore sends an amplitude $\sin\kappa s\simeq\kappa s$ from mode 1 into mode 2 at each step.

\paragraph{A wrong attempt.}
The following argument is wrong. Each step converts the power $(\kappa s)^2$, and there are $N$ steps, so
\begin{equation}
P_{\mathrm{wrong}}=\sum_{j=0}^{N-1}(\kappa s)^2=N(\kappa s)^2=\kappa^2Ls .
\end{equation}
The mismatch $D$ has dropped out. The attempt concludes that no section length is resonant and that halving $s$ at fixed $L$ halves the converted power.

\paragraph{The symptom.}
Set $D=0$. The sections then add a common phase to both modes, and the $N$ rotations through $\kappa s$ combine into one rotation through $\kappa L$. The converted power is $\sin^2\kappa L\simeq(\kappa L)^2$, whatever the value of $N$. The attempt gives $(\kappa L)^2/N$ instead.

\paragraph{The faulty line.}
The fault is the first equality for $P_{\mathrm{wrong}}$. All steps feed the same mode, so their amplitudes add before the modulus is squared. Light converted at $z_j$ has travelled as mode 1 up to $z_j$ and as mode 2 from there on. Relative to $e^{i\beta_2L}$ its phase is $Dz_j$, and the power is
\begin{equation}
\left|\sum_{j=0}^{N-1}\kappa s\,e^{iDz_j}\right|^2
=(\kappa s)^2\left[N+2\sum_{m=1}^{N-1}(N-m)\cos(mDs)\right].
\end{equation}
The attempt kept the term $N$ and lost the interference terms.

\paragraph{The mended derivation.}
Write $b=a_2(L)e^{-i\beta_2L}$. For the smooth taper, first order in $\kappa$ gives
\begin{equation}
b_{\mathrm{smooth}}=\kappa\int_0^Le^{iDz}\,dz
=\kappa\,e^{iDL/2}\,\frac{\sin(DL/2)}{D/2}.
\end{equation}
For the staircase the integral becomes a geometric sum. When $\sin(Ds/2)\ne0$,
\begin{equation}
b_{\mathrm{stair}}=\kappa s\sum_{j=0}^{N-1}e^{iDz_j}
=\kappa s\,e^{iDL/2}\,\frac{\sin(NDs/2)}{\sin(Ds/2)}.
\end{equation}
Since $Ns=L$, the two numerators agree, and
\begin{equation}
b_{\mathrm{stair}}=\frac{Ds/2}{\sin(Ds/2)}\;b_{\mathrm{smooth}} .
\end{equation}
Shifting all steps by a common distance $d$ multiplies the sum by $e^{iDd}$, so the magnitude of the factor stays the same.

\paragraph{Where the factor has no value.}
At
\begin{equation}
s=\frac{2\pi q}{D},\qquad q=1,2,3,\dots
\end{equation}
every term of the sum has the phase factor $(-1)^q$. Hence $|b_{\mathrm{stair}}|=\kappa L$, as in a phase-matched taper. The smooth taper has $DL/2=\pi qN$ and converts nothing at this order. The resonance therefore belongs to the staircase.

\paragraph{Size of the error.}
Model a III-V-on-silicon vertical taper with sections of 5~$\mu$m at a vacuum wavelength $\lambda$ of 1.55~$\mu$m. Assumed parameters are an effective-index difference $\Delta n$ of 0.3, 20 steps, and $\kappa$ equal to 5 × 10⁻⁴~$\mu\mathrm{m}^{-1}$. Then $L$ is 100~$\mu$m, $\kappa L$ is 0.0500, and $D=2\pi\Delta n/\lambda$ is 1.22~$\mu\mathrm{m}^{-1}$. The first false resonance lies at $s=\lambda/\Delta n$, which is 5.17~$\mu$m.

\begin{center}
\begin{tabular}{ll}
Quantity & Fraction of input power\\
\hline
Smooth taper & 5.45 × 10⁻⁷\\
Staircase, amplitudes added & 4.92 × 10⁻⁴\\
Staircase, powers added (wrong) & 1.25 × 10⁻⁴
\end{tabular}
\end{center}

Adding powers understates the staircase conversion by a factor of 3.94. At a false resonance this factor is $(\kappa L)^2/(\kappa^2Ls)=N$, here 20.

The staircase itself multiplies the smooth amplitude by 30.1 and the smooth power by 903. Halving the section length at fixed $L$ lowers the amplitude factor to 1.52.